# Straight-line linewidth fits and Gilbert damping with Gaussian inhomogeneity: a program that tests the result

```python
# Result under test: for a Gaussian spread of local resonance fields (full width G)
# and a Lorentzian damping width L = 4 pi alpha f / gamma, the Voigt full width W
# obeys dW/dL < 1. A straight line through W(f) thus underestimates alpha.
# Geometry: film magnetized along its normal, field swept at fixed frequency f.
# Widths are full widths at half maximum in mT; frequencies are in GHz.
# u = L/G; gamma = g mu_B/hbar. Regions of the film respond independently.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, least_squares
from scipy.special import wofz, dawsn

g_factor = 2.0
gamma = g_factor * const.physical_constants["Bohr magneton"][0] / const.hbar
mu0 = const.mu_0
alpha = 0.005
G = 8.0
freqs = np.array([5.0, 10.0, 15.0, 20.0, 25.0, 30.0])
LN2 = np.log(2.0)


def damping_width(f, a=alpha):
    return 4 * np.pi * a * f * 1e9 / gamma * 1e3


def scaled_half_width(y):
    half = 0.5 * wofz(1j * y).real
    return brentq(lambda x: wofz(x + 1j * y).real - half,
                  0.0, y + 2.0, xtol=1e-14, rtol=1e-14)


def voigt_width(L, gauss):
    return gauss * scaled_half_width(np.sqrt(LN2) * L / gauss) / np.sqrt(LN2)


def width_slope(u):
    y = np.sqrt(LN2) * u
    h = scaled_half_width(y)
    K0 = wofz(1j * y).real
    I = wofz(h + 1j * y).imag
    return (2 * h * I - 1 / np.sqrt(np.pi)) / (h * K0 - 2 * y * I)


def line_fit(f, widths):
    slope, intercept = np.polyfit(f, widths, 1)
    return slope * 1e-12 * gamma / (4 * np.pi), intercept, slope


def absorption(x, f, offsets, weights):
    # Solve the linearized equation of motion for both transverse components.
    omega = 2 * np.pi * f * 1e9
    beta = 1 + gamma * (x - offsets) * 1e-3 / omega
    matrix = np.empty((len(offsets), 2, 2), complex)
    matrix[:, 0, 0] = 1j
    matrix[:, 1, 1] = 1j
    matrix[:, 0, 1] = beta + 1j * alpha
    matrix[:, 1, 0] = -(beta + 1j * alpha)
    drive = np.zeros((len(offsets), 2, 1), complex)
    drive[:, 1, 0] = -1.0
    response = np.linalg.solve(matrix, drive)
    return -np.dot(weights, response[:, 0, 0].imag)


def measured_width(f, offsets, weights):
    half = 0.5 * absorption(0.0, f, offsets, weights)
    reach = 3 * (damping_width(f) + G)

    def excess(x):
        return absorption(x, f, offsets, weights) - half
    return brentq(excess, 0, reach) - brentq(excess, -reach, 0)


# A single region must have the derived Lorentzian width.
for f in (5.0, 30.0):
    single = measured_width(f, np.array([0.0]), np.array([1.0]))
    assert abs(single / damping_width(f) - 1) < 2e-4

# Explicit Gaussian ensemble against the Voigt width.
sigma = G / (2 * np.sqrt(2 * LN2))
gauss_offsets = np.linspace(-7 * sigma, 7 * sigma, 601)
gauss_weights = np.exp(-gauss_offsets**2 / (2 * sigma**2))
gauss_weights /= gauss_weights.sum()
local = damping_width(freqs)
widths = np.array([voigt_width(L, G) for L in local])
ensemble = np.array([measured_width(f, gauss_offsets, gauss_weights)
                     for f in freqs])
ensemble_error = np.max(np.abs(ensemble / widths - 1))
assert ensemble_error < 2e-4

# Lorentzian ensemble: the control in which widths really add.
angles = (np.arange(1201) + 0.5) * np.pi / 1201 - np.pi / 2
lorentz_offsets = 0.5 * G * np.tan(angles)
lorentz_weights = np.ones(1201) / 1201
control = np.array([measured_width(f, lorentz_offsets, lorentz_weights)
                    for f in freqs])
assert np.max(np.abs(control / (local + G) - 1)) < 1e-3
alpha_control = line_fit(freqs, control)[0]
assert abs(alpha_control / alpha - 1) < 2e-3

# Exact derivative against finite differences, and its two limiting forms.
for u in (0.1, 0.7, 2.0, 8.0):
    step = 1e-4 * u
    difference = (voigt_width(u + step, 1.0)
                  - voigt_width(u - step, 1.0)) / (2 * step)
    assert abs(width_slope(u) - difference) < 1e-7
h0 = np.sqrt(LN2)
slope_zero = (4 * h0 * dawsn(h0) - 1) / (np.sqrt(np.pi) * h0)
small = 1e-5
assert abs((voigt_width(small, 1) - voigt_width(0, 1)) / small
           - slope_zero) < 1e-4
tail_coefficient = 3 / (4 * LN2)
assert abs((voigt_width(50.0, 1.0) - 50.0) * 50.0
           / tail_coefficient - 1) < 3e-3

# Homogeneity reduces all L and G to one ratio, scanned between known limits.
ratios = np.geomspace(1e-3, 100.0, 400)
slopes = np.array([width_slope(u) for u in ratios])
assert np.all(slopes < 1) and np.all(np.diff(slopes) > 0)
assert abs((1 - slopes[-1]) * ratios[-1]**2 / tail_coefficient - 1) < 3e-3

# Fitted slope as a positive weighted average of the local derivative.
alpha_line, intercept, line_slope = line_fit(freqs, widths)
centered = freqs - freqs.mean()
interval_weights = np.array([centered[j + 1:].sum()
                             for j in range(len(freqs) - 1)])
interval_weights /= np.sum(centered**2)
assert np.all(interval_weights > 0)
assert abs(np.dot(interval_weights, np.diff(freqs)) - 1) < 1e-12
average_slope = sum(
    weight * quad(lambda f: width_slope(damping_width(f) / G),
                  freqs[j], freqs[j + 1])[0]
    for j, weight in enumerate(interval_weights))
assert abs(average_slope - alpha_line / alpha) < 1e-7
assert alpha_line < alpha and 0 < intercept < G
r_squared = np.corrcoef(freqs, widths)[0, 1]**2
max_residual = np.max(np.abs(widths - intercept - line_slope * freqs))

# Recover both inputs from the explicitly summed absorption widths.
recovery = least_squares(
    lambda p: np.array([voigt_width(damping_width(f, p[0] * 1e-3), p[1])
                        for f in freqs]) - ensemble,
    [3.0, 6.0], bounds=([0.1, 0.1], [30.0, 30.0]),
    xtol=1e-12, ftol=1e-12, gtol=1e-12)
alpha_recovered, G_recovered = recovery.x[0] * 1e-3, recovery.x[1]
assert abs(alpha_recovered / alpha - 1) < 2e-3
assert abs(G_recovered / G - 1) < 2e-3

window_results = []
for low, high in ((5, 15), (5, 30), (30, 60)):
    points = np.linspace(low, high, 6)
    values = [voigt_width(damping_width(f), G) for f in points]
    window_results.append((low, high, line_fit(points, values)[0]))
assert window_results[0][2] < window_results[1][2] < window_results[2][2] < alpha
spread_results = []
for spread in (2.0, 8.0, 16.0):
    values = [voigt_width(L, spread) for L in local]
    spread_results.append((spread, line_fit(freqs, values)[0]))
assert alpha > spread_results[0][1] > spread_results[1][1] > spread_results[2][1]


# Independent g-factor spread adds a Gaussian width proportional to frequency.
def alpha_with_g_spread(relative_width):
    field = 2 * np.pi * freqs * 1e9 / gamma * 1e3
    total = np.sqrt(G**2 + (relative_width * field)**2)
    return line_fit(freqs, [voigt_width(L, q)
                            for L, q in zip(local, total)])[0]


g_spread = 0.001
alpha_g = alpha_with_g_spread(g_spread)
g_cancel = brentq(lambda r: alpha_with_g_spread(r) - alpha, 0.0, 0.03)
assert alpha_with_g_spread(1.2 * g_cancel) > alpha

# Size some other neglected effects for a bare film with rough metallic
# free-layer parameters. Spin pumping and the losses in adjacent conducting
# layers are not included and can be much larger.
Ms, exchange, thickness, resistivity = 1.0e6, 1.5e-11, 2e-9, 1e-6
line_length, line_width, impedance = 5e-3, 0.3e-3, 50.0


def coupling_mT(k):
    return 1e3 * (mu0 * Ms * k * thickness / 4 + 2 * exchange * k**2 / Ms)


k_critical = brentq(lambda k: coupling_mT(k) - G, 1e4, 1e9)
critical_wavelength = 2 * np.pi / k_critical
long_wavelength = 100e-6
long_coupling = coupling_mT(2 * np.pi / long_wavelength)
z = ((np.arange(500) + 0.5) / 500 - 0.5) * thickness
kernel_mean = np.exp(-k_critical * np.abs(z[:, None] - z)).mean()
demag = 0.5 * k_critical * thickness * kernel_mean
assert abs(demag / (k_critical * thickness / 2) - 1) < 0.02

# Power is divided by Gilbert power at unit damping to obtain an added alpha.
eddy_power = np.mean((mu0 * Ms * z)**2) / resistivity
alpha_eddy = eddy_power * gamma / Ms
eddy_formula = gamma * mu0**2 * Ms * thickness**2 / (12 * resistivity)
assert abs(alpha_eddy / eddy_formula - 1) < 1e-4
phase = np.arange(200) * 2 * np.pi / 200
voltage = mu0 * Ms * thickness * line_length / 2 * np.cos(phase)
radiated = np.mean(voltage**2) / (2 * impedance)
volume = thickness * line_length * line_width
alpha_radiative = radiated * gamma / (Ms * volume)
radiative_formula = (gamma * mu0**2 * Ms * thickness * line_length
                     / (16 * impedance * line_width))
assert abs(alpha_radiative / radiative_formula - 1) < 1e-10
counter_ratio = alpha**2 / (4 + alpha**2)

print(f"Input alpha = {alpha:.5f} (dimensionless)")
print(f"Input Gaussian full width G = {G:.3f} mT")
print(f"Input g factor = {g_factor:.1f} (dimensionless)")
print(f"gamma = {gamma:.6e} rad/(s T)")
print("f (GHz), L (mT), Voigt W (mT), L+G (mT):")
for f, L, W in zip(freqs, local, widths):
    print(f"  {f:.0f}, {L:.4f}, {W:.4f}, {L + G:.4f}")
print(f"Largest ensemble/Voigt relative difference = {ensemble_error:.2e}")
print(f"Straight-line slope = {line_slope:.5f} mT/GHz")
print(f"True damping slope = {damping_width(1.0):.5f} mT/GHz")
print(f"Straight-line alpha = {alpha_line:.6f} (dimensionless)")
print(f"Underestimate of alpha = {100 * (1 - alpha_line / alpha):.2f} %")
print(f"Straight-line intercept = {intercept:.4f} mT")
print(f"Line-fit R squared = {r_squared:.6f} (dimensionless)")
print(f"Largest line residual = {max_residual:.4f} mT")
print(f"Recovered Voigt alpha = {alpha_recovered:.6f} (dimensionless)")
print(f"Recovered Voigt G = {G_recovered:.4f} mT")
print(f"Lorentzian-control alpha = {alpha_control:.6f} (dimensionless)")
print(f"dW/dL at L=0 = {slope_zero:.6f} (dimensionless)")
for u in (0.5, 1.0, 2.0, 5.0):
    print(f"dW/dL at L/G={u:.1f}: {width_slope(u):.6f} (dimensionless)")
print(f"Scan range L/G = {ratios[0]:.3f} to {ratios[-1]:.0f}")
print(f"Largest scanned dW/dL = {slopes[-1]:.8f} (dimensionless)")
print(f"Large-L coefficient 3/(4 ln 2) = {tail_coefficient:.6f}")
for low, high, value in window_results:
    print(f"Line alpha, {low}-{high} GHz = {value:.6f}")
for spread, value in spread_results:
    print(f"Line alpha, G={spread:.0f} mT, 5-30 GHz = {value:.6f}")
print(f"Line alpha with {100 * g_spread:.2f} % g spread = {alpha_g:.6f}")
print(f"g spread that cancels bias = {100 * g_cancel:.3f} % full width")
print(f"Film: Ms={Ms:.1e} A/m, exchange={exchange * 1e12:.1f} pJ/m")
print(f"Film: thickness={thickness * 1e9:.1f} nm, rho={resistivity:.1e} ohm m")
print(f"Line: length={line_length * 1e3:.1f} mm, width={line_width * 1e3:.1f} mm")
print(f"Line impedance = {impedance:.0f} ohm")
print(f"Coupling at {long_wavelength * 1e6:.0f} um = {long_coupling:.5f} mT")
print(f"Wavelength where coupling=G: {critical_wavelength * 1e6:.4f} um")
print(f"Eddy-current added alpha = {alpha_eddy:.3e} (dimensionless)")
print(f"Radiative added alpha = {alpha_radiative:.3e} (dimensionless)")
print(f"Counter-rotating/peak absorption, single region = {counter_ratio:.3e}")
print("verified")
```

Printed output:

```
Input alpha = 0.00500 (dimensionless)
Input Gaussian full width G = 8.000 mT
Input g factor = 2.0 (dimensionless)
gamma = 1.758820e+11 rad/(s T)
f (GHz), L (mT), Voigt W (mT), L+G (mT):
  5, 1.7862, 8.9959, 9.7862
  10, 3.5724, 10.0787, 11.5724
  15, 5.3586, 11.2431, 13.3586
  20, 7.1448, 12.4827, 15.1448
  25, 8.9310, 13.7903, 16.9310
  30, 10.7172, 15.1580, 18.7172
Largest ensemble/Voigt relative difference = 1.72e-05
Straight-line slope = 0.24677 mT/GHz
True damping slope = 0.35724 mT/GHz
Straight-line alpha = 0.003454 (dimensionless)
Underestimate of alpha = 30.92 %
Straight-line intercept = 7.6396 mT
Line-fit R squared = 0.998216 (dimensionless)
Largest line residual = 0.1225 mT
Recovered Voigt alpha = 0.005000 (dimensionless)
Recovered Voigt G = 8.0001 mT
Lorentzian-control alpha = 0.005000 (dimensionless)
dW/dL at L=0 = 0.532547 (dimensionless)
dW/dL at L/G=0.5: 0.640455 (dimensionless)
dW/dL at L/G=1.0: 0.731439 (dimensionless)
dW/dL at L/G=2.0: 0.852018 (dimensionless)
dW/dL at L/G=5.0: 0.962196 (dimensionless)
Scan range L/G = 0.001 to 100
Largest scanned dW/dL = 0.99989184 (dimensionless)
Large-L coefficient 3/(4 ln 2) = 1.082021
Line alpha, 5-15 GHz = 0.003146
Line alpha, 5-30 GHz = 0.003454
Line alpha, 30-60 GHz = 0.004246
Line alpha, G=2 mT, 5-30 GHz = 0.004494
Line alpha, G=8 mT, 5-30 GHz = 0.003454
Line alpha, G=16 mT, 5-30 GHz = 0.003087
Line alpha with 0.10 % g spread = 0.003487
g spread that cancels bias = 0.731 % full width
Film: Ms=1.0e+06 A/m, exchange=15.0 pJ/m
Film: thickness=2.0 nm, rho=1.0e-06 ohm m
Line: length=5.0 mm, width=0.3 mm
Line impedance = 50 ohm
Coupling at 100 um = 0.03960 mT
Wavelength where coupling=G: 0.7038 um
Eddy-current added alpha = 9.258e-08 (dimensionless)
Radiative added alpha = 1.157e-05 (dimensionless)
Counter-rotating/peak absorption, single region = 6.250e-06
verified
```
